# Hoppings of a nanoribbon superlattice from its gap and band span: test program

```python
"""Dimerised chain: recover hopping magnitudes from two band energies.

Result under test: |t|_large = (W+G)/4 and |t|_small = (W-G)/4, where
G = band gap and W = total span of both bands, gap included (eV).
The chain has two equal-energy orbitals per period and alternating
nearest-neighbour hoppings t1, t2. Also tested: what the bands leave
undetermined, and simple estimates of some effects outside this model.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const


def recover(gap, span):
    return (span + gap) / 4, (span - gap) / 4


def chain(t1, t2, cells, closing=0.0):
    """Real-space Hamiltonian; closing = hopping from last site to first."""
    n = 2 * cells
    bonds = np.array([t1 if i % 2 == 0 else t2 for i in range(n - 1)])
    ham = np.diag(bonds, 1) + np.diag(bonds, -1)
    ham[0, -1] += closing
    ham[-1, 0] += closing
    return ham


gap, span = 0.2, 1.0
strong, weak = recover(gap, span)
print(f"Given gap: {gap:.3f} eV")
print(f"Given total span: {span:.3f} eV")
print(f"Larger hopping: {strong:.4f} eV")
print(f"Smaller hopping: {weak:.4f} eV")

# Inversion tested on spectra of real-space rings (even number of cells).
for a, b in [(0.3, 0.2), (0.2, 0.3), (-0.3, 0.2), (0.41, 0.07)]:
    e = np.linalg.eigvalsh(chain(a, b, 60, closing=b))
    found = recover(e[60] - e[59], e[-1] - e[0])
    assert np.allclose(found, sorted([abs(a), abs(b)], reverse=True),
                       atol=1e-10)
e = np.linalg.eigvalsh(chain(strong, weak, 60, closing=weak))
print(f"Ring check, gap: {e[60] - e[59]:.6f} eV")
print(f"Ring check, span: {e[-1] - e[0]:.6f} eV")
assert abs(e[60] - e[59] - gap) < 1e-10
assert abs(e[-1] - e[0] - span) < 1e-10

# Reading errors: extreme corners against the linear error bound.
err_gap, err_span = 0.02, 0.05
corners = np.array([recover(gap + i * err_gap, span + j * err_span)
                    for i, j in product((-1, 1), repeat=2)])
worst = np.max(np.abs(corners - [strong, weak]), axis=0)
assert np.allclose(worst, (err_gap + err_span) / 4)
print(f"Chosen reading errors, gap and span: {err_gap}, {err_span} eV")
print(f"Worst error of either hopping: {worst[0]:.4f} eV")

# End states distinguish the two orders of the same pair of hoppings.
cells = 20
e_weak_first, vec = np.linalg.eigh(chain(weak, strong, cells))
e_strong_first = np.linalg.eigvalsh(chain(strong, weak, cells))
n_weak = int(np.sum(np.abs(e_weak_first) < 0.01))
n_strong = int(np.sum(np.abs(e_strong_first) < 0.01))
assert (n_weak, n_strong) == (2, 0)
ratio = weak / strong
end_energy = strong * (1 - ratio**2) * ratio**cells
assert abs(e_weak_first[cells] / end_energy - 1) < 1e-4
amp_ratio = vec[2, cells] / vec[0, cells]
assert abs(amp_ratio + ratio) < 1e-4
print(f"Open chain length: {cells} cells")
print(f"End states, weak bond first: {n_weak}")
print(f"End states, strong bond first: {n_strong}")
print(f"End-state amplitude ratio per cell: {amp_ratio:.4f}")
print(f"End-state energy, diagonalized: {e_weak_first[cells]:.4e} eV")
print(f"End-state energy, formula: {end_energy:.4e} eV")


def bloch_bands(t1, t2, k, onsite=0.0, same=0.0):
    """Two bands by diagonalization at each phase k = wavevector*period."""
    out = []
    for q in k:
        h = t1 + t2 * np.exp(-1j * q)
        d = 2 * same * np.cos(q)
        out.append(np.linalg.eigvalsh(
            np.array([[d + onsite, h], [np.conj(h), d - onsite]])))
    return np.array(out)


# Unequal on-site energies can give the same bands at every wavevector.
k = np.linspace(0, np.pi, 401)
plain = bloch_bands(strong, weak, k)
for m in (0.05, gap / 2):
    diff = np.sqrt(max(gap**2 / 4 - m**2, 0.0))
    total = np.sqrt(span**2 / 4 - m**2)
    ta, tb = (total + diff) / 2, (total - diff) / 2
    assert np.max(np.abs(bloch_bands(ta, tb, k, onsite=m) - plain)) < 1e-10
    print(f"On-site +/-{m:.2f} eV, same bands: {ta:.4f}, {tb:.4f} eV")

# Same-sublattice hopping below and above its limiting value.
limit = strong * weak / (2 * (strong + weak))
print(f"Same-sublattice hopping limit: {limit:.4f} eV")
for same in (0.03, 0.08):
    b = bloch_bands(strong, weak, k, same=same)
    g = b[:, 1].min() - b[:, 0].max()
    w = b[:, 1].max() - b[:, 0].min()
    widths = np.ptp(b, axis=0)
    if same < limit:
        assert abs(g - gap) < 1e-10 and abs(w - span) < 1e-10
        assert abs(widths[1] - widths[0] - 8 * same) < 1e-10
    else:
        assert w > span + 0.01
    print(f"Same-sublattice {same} eV: gap {g:.4f}, span {w:.4f} eV")
    print(f"  lower, upper band width: {widths[0]:.4f}, {widths[1]:.4f} eV")

# Carbon-atom model of a ribbon alternating between 7 and 9 lines.
carbon_hop, bond_nm = 2.7, 0.142


def ribbon(period, added):
    """Energies over k; 'added' carbon pairs on each edge make width 9."""
    sites = []
    for line in range(9):
        count = added if line in (0, 8) else period
        for cell in range(count):
            centre = 3 * cell + (1.5 if line % 2 else 0.0)
            for dx in (-0.5, 0.5):
                sites.append((centre + dx, line * np.sqrt(3) / 2))
    r = np.array(sites)
    dx = r[None, :, 0] - r[:, None, 0]
    dy = r[None, :, 1] - r[:, None, 1]
    inside = (np.abs(np.hypot(dx, dy) - 1) < 1e-6).astype(float)
    right = (np.abs(np.hypot(dx + 3 * period, dy) - 1) < 1e-6).astype(float)
    neighbours = (inside + right + right.T).sum(axis=1)
    assert set(neighbours.astype(int)) <= {2, 3}
    return np.array([np.linalg.eigvalsh(-carbon_hop * (
        inside + right * np.exp(1j * q) + right.T * np.exp(-1j * q)))
        for q in ribbon_k])


ribbon_k = np.linspace(0, np.pi, 13)


def junction_bands(period, added):
    levels = ribbon(period, added)
    half = levels.shape[1] // 2
    upper = levels[:, half]
    assert np.allclose(levels, -levels[:, ::-1], atol=1e-9)
    mean = (upper[0]**2 + upper[-1]**2) / 2
    slope = (upper[0]**2 - upper[-1]**2) / 2
    model = np.sqrt(mean + slope * np.cos(ribbon_k))
    return dict(period=period, added=added, gap=2 * upper.min(),
                span=2 * upper.max(), dev=np.max(np.abs(upper - model)),
                remote=levels[:, half + 1].min())


gap7 = 2 * ribbon(1, 0)[:, 7].min()
gap9 = 2 * ribbon(1, 1)[:, 9].min()
assert abs(gap7 - 2 * carbon_hop * abs(1 + 2 * np.cos(5 * np.pi / 8))) < 1e-9
assert abs(gap9 - 2 * carbon_hop * abs(1 + 2 * np.cos(7 * np.pi / 10))) < 1e-9
print(f"Carbon hopping {carbon_hop} eV, bond {bond_nm} nm (rough)")
print(f"Uniform ribbon gaps, widths 7 and 9: {gap7:.3f}, {gap9:.3f} eV")
cases = [junction_bands(p, n) for p in range(2, 8) for n in range(1, p)]
closest = min(cases, key=lambda c: abs(c["gap"] - gap) + abs(c["span"] - span))
long_case = junction_bands(12, 6)
assert long_case["dev"] < 0.02 * long_case["span"]
assert long_case["remote"] > 2 * (long_case["span"] / 2)
for name, c in (("Closest", closest), ("Long", long_case)):
    ta, tb = recover(c["gap"], c["span"])
    length = 3 * bond_nm * c["period"]
    print(f"{name} superlattice: {c['period']} ribbon cells, {length:.3f} nm")
    print(f"  added carbon pairs per edge: {c['added']}")
    print(f"  gap, span: {c['gap']:.4f}, {c['span']:.4f} eV")
    print(f"  recovered hoppings: {ta:.4f}, {tb:.4f} eV")
    print(f"  largest sampled misfit to chain bands: {c['dev']:.5f} eV")
    print(f"  bottom of next band: {c['remote']:.4f} eV")


# On-site electron repulsion: exact diagonalization of a six-site ring.
# Repulsion between neighbouring sites is left out and can widen the gap more.
def many_body_hopping(ham, electrons):
    n = len(ham)
    states = list(combinations(range(n), electrons))
    index = {s: i for i, s in enumerate(states)}
    hop = np.zeros((len(states), len(states)))
    occ = np.zeros((len(states), n))
    for col, s in enumerate(states):
        occ[col, list(s)] = 1
        for j in s:
            for i in range(n):
                if i not in s and ham[i, j] != 0:
                    new = tuple(sorted((set(s) - {j}) | {i}))
                    between = sum(min(i, j) < x < max(i, j) for x in s)
                    hop[index[new], col] += (-1)**between * ham[i, j]
    return hop, occ


def ground_energy(ham, n_up, n_down, repulsion):
    hu, ou = many_body_hopping(ham, n_up)
    hd, od = many_body_hopping(ham, n_down)
    full = np.kron(hu, np.eye(len(hd))) + np.kron(np.eye(len(hu)), hd)
    full += np.diag(repulsion * (ou @ od.T).ravel())
    return np.linalg.eigvalsh(full)[0]


def charge_gap(ham, repulsion):
    return (ground_energy(ham, 4, 3, repulsion)
            + ground_energy(ham, 3, 2, repulsion)
            - 2 * ground_energy(ham, 3, 3, repulsion))


spread_nm, permittivity = 1.0, 4.0
repulsion = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                       * spread_nm * 1e-9)
# A sign change on the closing bond puts the zone edge among the ring states.
ring = chain(strong, weak, 3, closing=-weak)
free_gap = charge_gap(ring, 0.0)
assert abs(free_gap - gap) < 1e-9
dimer_gap = 2 * np.sqrt(repulsion**2 / 4 + 4 * strong**2) - 2 * strong
assert abs(charge_gap(chain(strong, 0.0, 3), repulsion) - dimer_gap) < 1e-9
print(f"Rough spread {spread_nm} nm, relative permittivity {permittivity}")
print(f"Estimated repulsion: {repulsion:.3f} eV")
print(f"Six-site charge gap, no repulsion: {free_gap:.4f} eV")
print(f"Six-site charge gap, on-site repulsion: {charge_gap(ring, repulsion):.4f} eV")

# Thermal energy at the temperature of use.
thermal = const.k * 300 / const.e
print(f"Thermal energy at 300 K: {thermal:.5f} eV")
print(f"Gap / thermal energy: {gap / thermal:.2f}")

# Tunnelling: evolve once through the Brillouin zone under a uniform field.
# Equally spaced sites; drop = potential-energy change per period.
drop, steps = 0.05, 12000
dk = 2 * np.pi / steps
state = np.array([1, -1], dtype=complex) / np.sqrt(2)
for q in (np.arange(steps) + 0.5) * dk:
    h = strong * np.exp(0.5j * q) + weak * np.exp(-0.5j * q)
    size = abs(h)
    angle = size * dk / drop
    turned = np.array([h * state[1], np.conj(h) * state[0]]) / size
    state = np.cos(angle) * state - 1j * np.sin(angle) * turned
upper_state = np.array([1, -1]) / np.sqrt(2)
evolved = abs(upper_state @ state)**2
formula = np.exp(-np.pi * (gap / 2)**2 / (drop * np.sqrt(strong * weak)))
# Smooth band curvature and the finite sweep leave a few per cent.
assert abs(evolved / formula - 1) < 0.10
field = drop / (3 * bond_nm * closest["period"]) * 10
print(f"Energy drop per period: {drop:.3f} eV")
print(f"Field for closest superlattice: {field:.3f} MV/cm")
print(f"Tunnelling probability, evolved: {evolved:.4f}")
print(f"Tunnelling probability, formula: {formula:.4f}")

print("ALL CHECKS PASSED")
```

It prints:

```
Given gap: 0.200 eV
Given total span: 1.000 eV
Larger hopping: 0.3000 eV
Smaller hopping: 0.2000 eV
Ring check, gap: 0.200000 eV
Ring check, span: 1.000000 eV
Chosen reading errors, gap and span: 0.02, 0.05 eV
Worst error of either hopping: 0.0175 eV
Open chain length: 20 cells
End states, weak bond first: 2
End states, strong bond first: 0
End-state amplitude ratio per cell: -0.6667
End-state energy, diagonalized: 5.0121e-05 eV
End-state energy, formula: 5.0121e-05 eV
On-site +/-0.05 eV, same bands: 0.2920, 0.2054 eV
On-site +/-0.10 eV, same bands: 0.2449, 0.2449 eV
Same-sublattice hopping limit: 0.0600 eV
Same-sublattice 0.03 eV: gap 0.2000, span 1.0000 eV
  lower, upper band width: 0.2800, 0.5200 eV
Same-sublattice 0.08 eV: gap 0.2000, span 1.0208 eV
  lower, upper band width: 0.1008, 0.7200 eV
Carbon hopping 2.7 eV, bond 0.142 nm (rough)
Uniform ribbon gaps, widths 7 and 9: 1.267, 0.948 eV
Closest superlattice: 5 ribbon cells, 2.130 nm
  added carbon pairs per edge: 3
  gap, span: 0.0336, 1.0363 eV
  recovered hoppings: 0.2675, 0.2507 eV
  largest sampled misfit to chain bands: 0.03146 eV
  bottom of next band: 1.2154 eV
Long superlattice: 12 ribbon cells, 5.112 nm
  added carbon pairs per edge: 6
  gap, span: 0.1101, 0.2032 eV
  recovered hoppings: 0.0783, 0.0233 eV
  largest sampled misfit to chain bands: 0.00042 eV
  bottom of next band: 0.7738 eV
Rough spread 1.0 nm, relative permittivity 4.0
Estimated repulsion: 0.360 eV
Six-site charge gap, no repulsion: 0.2000 eV
Six-site charge gap, on-site repulsion: 0.2591 eV
Thermal energy at 300 K: 0.02585 eV
Gap / thermal energy: 7.74
Energy drop per period: 0.050 eV
Field for closest superlattice: 0.235 MV/cm
Tunnelling probability, evolved: 0.0753
Tunnelling probability, formula: 0.0769
ALL CHECKS PASSED
```
